# Alternating-twist multilayer graphene as independent bilayers and a monolayer: verification in Python

```python
"""Alternating-twist graphene: N layers = floor(N/2) twisted bilayers + a monolayer if N is odd.

Result under test: with aligned odd layers, aligned even layers, equal tunnelling T
at every interface and no layer potentials, the N-layer spectrum is the union of
bilayer spectra with T -> lambda_k T, lambda_k = 2 cos(pi k/(N+1)), k = 1..floor(N/2),
plus one monolayer spectrum for odd N.
Symbols: twist = angle between adjacent layers (rad), k_theta = distance between the
Dirac points of adjacent layers (1/nm), W_AA and W_AB = tunnelling amplitudes (meV),
HBAR_V = hbar times Dirac velocity (meV nm). Energies in meV, lengths in nm.
The full stack is built from the Bloch-sum tunnelling rule, one interface at a time.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar

A_LATTICE = 0.246
VELOCITY = 0.9e6
W_AA, W_AB = 80.0, 110.0
HBAR_V = const.hbar * VELOCITY / const.e * 1e12
K_LENGTH = 4 * np.pi / (3 * A_LATTICE)


def rotation(angle):
    c, s = np.cos(angle), np.sin(angle)
    return np.array([[c, -s], [s, c]])


K_POINT = np.array([K_LENGTH, 0.0])
# reciprocal vectors that carry K to its three equivalent corners
G_STAR = np.array([rotation(2 * np.pi * j / 3) @ K_POINT - K_POINT for j in range(3)])
TAU = np.array([[0.0, 0.0], [0.0, A_LATTICE / np.sqrt(3)]])
STEPS = [(0, 0), (1, 0), (0, 1)]


def geometry(twist):
    """Dirac points and reciprocal stars of both orientations, moire vectors, k_theta."""
    corner = {s: rotation(s * twist / 2) @ K_POINT for s in (1, -1)}
    star = {s: G_STAR @ rotation(s * twist / 2).T for s in (1, -1)}
    return corner, star, star[1] - star[-1], 2 * K_LENGTH * np.sin(twist / 2)


def twisted_stack(n_layers, momentum, twist, couplings=None, shifts=None,
                  potentials=None, remote=0.0, slope=0.0, rotate=True, cutoff=5.4):
    """Hamiltonian of the stack and the first index of each layer."""
    corner, star, moire, k_theta = geometry(twist)
    couplings = np.ones(n_layers - 1) if couplings is None else couplings
    shifts = np.zeros((n_layers, 2)) if shifts is None else shifts
    potentials = np.zeros(n_layers) if potentials is None else potentials
    signs = [1 if layer % 2 == 0 else -1 for layer in range(n_layers)]
    grid = [(m, n) for m in range(-8, 9) for n in range(-8, 9)]
    points = momentum + np.array(grid) @ moire[1:]
    waves, vectors, lookup = {}, {}, {}
    for s in (1, -1):
        keep = np.linalg.norm(points - corner[s], axis=1) < cutoff * k_theta
        waves[s] = [g for g, use in zip(grid, keep) if use]
        vectors[s] = points[keep]
        lookup[s] = {g: i for i, g in enumerate(waves[s])}
    starts = np.concatenate([[0], np.cumsum([2 * len(waves[s]) for s in signs])])
    ham = np.zeros((starts[-1], starts[-1]), complex)
    for layer, s in enumerate(signs):
        q = vectors[s] - corner[s]
        if rotate:
            q = q @ rotation(-s * twist / 2).T
        a_index = starts[layer] + 2 * np.arange(len(q))
        ham[a_index, a_index + 1] = HBAR_V * (q[:, 0] - 1j * q[:, 1])
        ham[a_index + 1, a_index] = HBAR_V * (q[:, 0] + 1j * q[:, 1])
        ham[a_index, a_index] = potentials[layer]
        ham[a_index + 1, a_index + 1] = potentials[layer]
        if layer + 2 < n_layers and remote:
            here = np.arange(starts[layer], starts[layer + 1])
            there = here - starts[layer] + starts[layer + 2]
            ham[here, there] = remote
            ham[there, here] = remote
        if layer + 1 == n_layers:
            continue
        for j, step in enumerate(STEPS):
            site_phase = np.exp(1j * (TAU @ G_STAR[j]))
            block = np.array([[W_AA, W_AB], [W_AB, W_AA]]) * np.outer(
                site_phase, site_phase.conj())
            slide = star[s][j] @ shifts[layer] - star[-s][j] @ shifts[layer + 1]
            block = couplings[layer] * block * np.exp(1j * slide)
            for i, (m, n) in enumerate(waves[s]):
                partner = lookup[-s].get((m + s * step[0], n + s * step[1]))
                if partner is None:
                    continue
                factor = 1.0
                if slope:
                    q_length = np.linalg.norm(vectors[s][i] + star[s][j])
                    factor = np.exp(-slope * (q_length - K_LENGTH))
                r, c = starts[layer] + 2 * i, starts[layer + 1] + 2 * partner
                ham[r:r + 2, c:c + 2] += factor * block
                ham[c:c + 2, r:r + 2] += factor * block.conj().T
    return ham, starts


def levels(*args, **options):
    return np.linalg.eigvalsh(twisted_stack(*args, **options)[0])


def central(energies):
    half = len(energies) // 2
    return energies[half - 1:half + 1]


def factors(n_layers):
    k = np.arange(1, n_layers // 2 + 1)
    return 2 * np.cos(np.pi * k / (n_layers + 1))


def sector_levels(n_layers, momentum, twist, scales, **options):
    parts = [levels(2, momentum, twist, couplings=[x], **options) for x in scales]
    if n_layers % 2:
        parts.append(levels(1, momentum, twist, **options))
    return np.sort(np.concatenate(parts))


def layer_mode(n_layers, k):
    """Chain mode k with its odd-layer and even-layer parts normalized separately."""
    mode = np.sin(np.pi * k * np.arange(1, n_layers + 1) / (n_layers + 1))
    for first in (0, 1):
        norm = np.linalg.norm(mode[first::2])
        mode[first::2] = mode[first::2] / norm if norm > 1e-9 else 0.0
    return mode


# --- layer matrix: singular values and vectors, including the unpaired mode
for n in range(2, 10):
    chain = np.eye(n, k=1) + np.eye(n, k=-1)
    odd_even = chain[0::2, 1::2]
    assert np.allclose(np.linalg.svd(odd_even, compute_uv=False), factors(n))
    modes = np.array([layer_mode(n, k) for k in range(1, (n + 1) // 2 + 1)])
    assert np.allclose(modes[:, 0::2] @ modes[:, 0::2].T, np.eye(len(modes)))
    paired = modes[:n // 2]
    assert np.allclose(paired[:, 1::2] @ paired[:, 1::2].T, np.eye(n // 2))
    assert np.allclose(odd_even @ paired[:, 1::2].T, paired[:, 0::2].T * factors(n))
    assert np.allclose(odd_even.T @ paired[:, 0::2].T, paired[:, 1::2].T * factors(n))
    if n % 2:
        assert np.allclose(odd_even.T @ modes[-1, 0::2], 0)

# --- full stack against separate sectors, also with momentum-dependent tunnelling
TWIST_DEG = 1.85
TWIST = np.radians(TWIST_DEG)
corner, star, moire, k_theta = geometry(TWIST)
generic = corner[1] + k_theta * np.array([0.31, 0.17])
m_point = (corner[1] + corner[-1]) / 2
gamma = 2 * corner[1] - corner[-1]
worst = 0.0
for n in range(2, 7):
    for slope in (0.0, 0.2):
        full = levels(n, generic, TWIST, slope=slope)
        parts = sector_levels(n, generic, TWIST, factors(n), slope=slope)
        worst = max(worst, np.max(np.abs(full - parts)))
assert worst < 1e-7

# --- conditions: common slide, single slide, unequal interfaces, remote tunnelling
N = 5
plain = levels(N, generic, TWIST)
slide_even = np.zeros((N, 2))
slide_even[1::2] = [0.05, 0.03]
assert np.allclose(levels(N, generic, TWIST, shifts=slide_even), plain, atol=1e-7)
slide_top = np.zeros((N, 2))
slide_top[-1] = TAU[1]
assert np.max(np.abs(levels(N, generic, TWIST, shifts=slide_top) - plain)) > 0.1
uneven = np.array([1.05, 1.0, 1.0, 1.05])
weighted = np.diag(uneven, 1) + np.diag(uneven, -1)
uneven_factors = np.linalg.svd(weighted[0::2, 1::2], compute_uv=False)
assert np.allclose(levels(N, generic, TWIST, couplings=uneven),
                   sector_levels(N, generic, TWIST, uneven_factors), atol=1e-7)
trilayer = levels(3, generic, TWIST, remote=10.0)
shifted_mono = levels(1, generic, TWIST) - 10.0
assert max(np.min(np.abs(trilayer - e)) for e in shifted_mono) < 1e-7

# --- linear layer potential in the layer modes of five layers
position = np.arange(N) - (N - 1) / 2
odd_modes = np.array([layer_mode(N, k)[0::2] for k in (1, 2, 3)])
even_modes = np.array([layer_mode(N, k)[1::2] for k in (1, 2)])
mix_odd = odd_modes @ np.diag(position[0::2]) @ odd_modes.T
mix_even = even_modes @ np.diag(position[1::2]) @ even_modes.T
assert np.allclose([mix_odd[0, 0], mix_odd[1, 1], mix_odd[2, 2], mix_odd[0, 2]], 0)
assert np.allclose(np.diag(mix_even), 0)
assert abs(mix_odd[0, 1]) > 0.5 and abs(mix_odd[1, 2]) > 0.5


# --- magic angles: direct search in the full stack, Pauli-matrix rotation dropped
def dirac_speed(n_layers, twist, **options):
    """Smallest Dirac velocity at the odd-layer Dirac point, in units of VELOCITY."""
    points, _, _, distance = geometry(twist)
    small = 0.01 * distance
    pair = central(levels(n_layers, points[1] + np.array([0, small]), twist, **options))
    return (pair[1] - pair[0]) / (2 * HBAR_V * small)


def magic_angle(n_layers, low, high, **options):
    found = minimize_scalar(
        lambda degrees: dirac_speed(n_layers, np.radians(degrees), **options),
        bounds=(low, high), method="bounded", options={"xatol": 1e-5})
    assert low + 0.01 < found.x < high - 0.01
    return found.x


windows = {2: (0.9, 1.25), 3: (1.3, 1.7), 4: (1.5, 1.95), 5: (1.6, 2.1)}
magic = {n: magic_angle(n, *window, rotate=False) for n, window in windows.items()}
scaled = {n: 2 * np.degrees(np.arcsin(factors(n)[0] * np.sin(np.radians(magic[2]) / 2)))
          for n in windows}
for n in windows:
    assert abs(magic[n] - scaled[n]) < 1e-3
magic_rotated = magic_angle(2, 1.6, 2.1, couplings=[factors(5)[0]])


# --- eigenstates: layer weights and leakage out of the flat sector
def flat_states(**options):
    """Two central levels at M, their layer weights, and weight outside sector 1."""
    ham, starts = twisted_stack(N, m_point, TWIST, **options)
    energies, states = np.linalg.eigh(ham)
    half = len(energies) // 2
    pair = states[:, half - 1:half + 1]
    pieces = [pair[starts[i]:starts[i + 1]] for i in range(N)]
    weights = np.array([np.sum(np.abs(piece) ** 2) / 2 for piece in pieces])
    mode = layer_mode(N, 1)
    inside = sum(np.sum(np.abs(sum(mode[i] * pieces[i] for i in range(f, N, 2))) ** 2)
                 for f in (0, 1)) / 2
    return energies[half - 1:half + 1], weights, 1 - inside


flat, weights, leak = flat_states()
assert abs(leak) < 1e-9
assert abs(weights[2] / weights[0] - 4) < 1e-6
assert abs(weights[4] / weights[0] - 1) < 1e-6
assert abs(weights[3] / weights[1] - 1) < 1e-6

# --- flat-band width on a grid, and plane-wave convergence
lam = factors(N)
band = np.array([central(levels(2, gamma + (i * moire[1] + j * moire[2]) / 6, TWIST,
                                couplings=[lam[0]])) for i in range(6) for j in range(6)])
width = band.max() - band.min()
coarse = central(levels(2, m_point, TWIST, couplings=[lam[0]]))
fine = central(levels(2, m_point, TWIST, couplings=[lam[0]], cutoff=7.4))
cut_error = np.max(np.abs(coarse - fine))
assert cut_error < 0.05

# --- neglected effects that leave the decomposition intact
sloped = central(levels(2, gamma, TWIST, couplings=[lam[0]], slope=0.2))
slope_change = np.max(np.abs(sloped - central(levels(2, gamma, TWIST, couplings=[lam[0]]))))
bonds = np.array([rotation(2 * np.pi * j / 3) @ TAU[1] for j in range(3)])
angles = np.linspace(0, 2 * np.pi, 121)
ring = K_POINT + k_theta * np.column_stack([np.cos(angles), np.sin(angles)])
lattice_sum = np.abs(np.exp(1j * ring @ bonds.T).sum(axis=1))
warping = np.max(np.abs(lattice_sum / (np.sqrt(3) / 2 * A_LATTICE * k_theta) - 1))
moire_length = A_LATTICE / (2 * np.sin(TWIST / 2))
PERMITTIVITY = 10.0
coulomb = const.e / (4 * np.pi * const.epsilon_0 * PERMITTIVITY * moire_length * 1e-9) * 1e3

print(f"lattice constant {A_LATTICE} nm, Dirac velocity {VELOCITY:.2e} m/s")
print(f"hbar*v = {HBAR_V:.2f} meV nm; W_AA = {W_AA:.0f} meV, W_AB = {W_AB:.0f} meV")
print(f"example: N = {N}, twist = {TWIST_DEG} deg")
print(f"k_theta = {k_theta:.4f} 1/nm, moire length = {moire_length:.3f} nm")
print(f"hbar*v*k_theta = {HBAR_V * k_theta:.2f} meV")
for n in range(2, 7):
    print(f"N = {n}: tunnelling factors", " ".join(f"{x:.4f}" for x in factors(n)))
print(f"largest full-stack minus sector level difference, N=2..6: {worst:.1e} meV")
for k, x in enumerate(lam, 1):
    pair = central(levels(2, m_point, TWIST, couplings=[x]))
    speed = dirac_speed(2, TWIST, couplings=[x])
    print(f"bilayer {k}: W_AA, W_AB = {x * W_AA:.2f}, {x * W_AB:.2f} meV; "
          f"W_AB/(hbar v k_theta) = {x * W_AB / (HBAR_V * k_theta):.4f}")
    print(f"  central levels at M {pair[0]:.3f}, {pair[1]:.3f} meV; velocity/v {speed:.4f}")
mono = central(levels(1, m_point, TWIST))
print(f"monolayer: central levels at M {mono[0]:.3f}, {mono[1]:.3f} meV")
print(f"full stack: central levels at M {flat[0]:.3f}, {flat[1]:.3f} meV")
print("layer weights of these two states, layers 1-5:", " ".join(f"{x:.4f}" for x in weights))
print(f"flat-band width (both bands, 6x6 grid) = {width:.2f} meV")
print(f"plane-wave cutoff error at M = {cut_error:.1e} meV")
for n in windows:
    print(f"N = {n}: first magic angle, search {magic[n]:.4f} deg, scaling {scaled[n]:.4f} deg")
print(f"N = 5 magic angle with Pauli rotation kept = {magic_rotated:.4f} deg")
print("N = 5 factors with outer interfaces 5 % stronger:",
      " ".join(f"{x:.4f}" for x in uneven_factors))
print(f"linear potential, unit step: bilayer 1 to 2 (odd layers) {abs(mix_odd[0, 1]):.4f},"
      f" (even layers) {abs(mix_even[0, 1]):.4f}")
print(f"linear potential, unit step: bilayer 2 to monolayer {abs(mix_odd[1, 2]):.4f}")
slid = np.zeros((N, 2))
slid[-1] = [0.0, 0.02]
cases = {
    "potential step 5 meV per layer": dict(potentials=5.0 * position),
    "remote tunnelling 10 meV": dict(remote=10.0),
    "inner three layers lowered 10 meV": dict(potentials=[0, -10, -10, -10, 0]),
    "top layer slid 0.02 nm": dict(shifts=slid),
    f"top layer slid one bond ({TAU[1, 1]:.3f} nm)": dict(shifts=slide_top),
}
print("effects that break the decomposition (central levels at M):")
for label, options in cases.items():
    energies, _, leakage = flat_states(**options)
    change = np.max(np.abs(energies - flat))
    print(f"  {label}: level change {change:.3f} meV, leakage {100 * leakage:.3f} %")
print("effects that keep the decomposition:")
print(f"  tunnelling decay length 0.2 nm in momentum: flat level at Gamma moves"
      f" {slope_change:.2f} meV")
print(f"  trigonal warping at k_theta: {100 * warping:.2f} % of Dirac energy")
print(f"Coulomb energy at moire length, permittivity {PERMITTIVITY:.0f}: {coulomb:.2f} meV")
print(f"thermal energy at 4 K: {const.k * 4 / const.e * 1e3:.3f} meV")
print("tests ok")
```

It prints:

```
lattice constant 0.246 nm, Dirac velocity 9.00e+05 m/s
hbar*v = 592.39 meV nm; W_AA = 80 meV, W_AB = 110 meV
example: N = 5, twist = 1.85 deg
k_theta = 0.5498 1/nm, moire length = 7.619 nm
hbar*v*k_theta = 325.68 meV
N = 2: tunnelling factors 1.0000
N = 3: tunnelling factors 1.4142
N = 4: tunnelling factors 1.6180 0.6180
N = 5: tunnelling factors 1.7321 1.0000
N = 6: tunnelling factors 1.8019 1.2470 0.4450
largest full-stack minus sector level difference, N=2..6: 1.6e-11 meV
bilayer 1: W_AA, W_AB = 138.56, 190.53 meV; W_AB/(hbar v k_theta) = 0.5850
  central levels at M 4.857, 5.170 meV; velocity/v 0.0018
bilayer 2: W_AA, W_AB = 80.00, 110.00 meV; W_AB/(hbar v k_theta) = 0.3378
  central levels at M -45.041, 49.722 meV; velocity/v 0.3874
monolayer: central levels at M -162.840, 162.840 meV
full stack: central levels at M 4.857, 5.170 meV
layer weights of these two states, layers 1-5: 0.0833 0.2500 0.3333 0.2500 0.0833
flat-band width (both bands, 6x6 grid) = 5.68 meV
plane-wave cutoff error at M = 4.4e-04 meV
N = 2: first magic angle, search 1.0722 deg, scaling 1.0722 deg
N = 3: first magic angle, search 1.5163 deg, scaling 1.5163 deg
N = 4: first magic angle, search 1.7349 deg, scaling 1.7349 deg
N = 5: first magic angle, search 1.8571 deg, scaling 1.8571 deg
N = 5 magic angle with Pauli rotation kept = 1.8571 deg
N = 5 factors with outer interfaces 5 % stronger: 1.7614 1.0500
linear potential, unit step: bilayer 1 to 2 (odd layers) 1.1547, (even layers) 1.0000
linear potential, unit step: bilayer 2 to monolayer 1.6330
effects that break the decomposition (central levels at M):
  potential step 5 meV per layer: level change 0.522 meV, leakage 1.046 %
  remote tunnelling 10 meV: level change 11.687 meV, leakage 0.022 %
  inner three layers lowered 10 meV: level change 8.360 meV, leakage 0.020 %
  top layer slid 0.02 nm: level change 0.035 meV, leakage 0.872 %
  top layer slid one bond (0.142 nm): level change 1.142 meV, leakage 16.369 %
effects that keep the decomposition:
  tunnelling decay length 0.2 nm in momentum: flat level at Gamma moves 28.35 meV
  trigonal warping at k_theta: 2.03 % of Dirac energy
Coulomb energy at moire length, permittivity 10: 18.90 meV
thermal energy at 4 K: 0.345 meV
tests ok
```
